# Logarithmic Charge Pumping of Border Traps and the Density It Yields: a numerical check

```python
# Charge pumping of uniformly distributed border traps filled by tunnelling.
# Result under test: charge per cycle Q = N_t * integral of swing(x) dx obeys
#   dQ/dln(1/f) = N_t*lam*swing(0)           for equal attenuation lengths,
#   N_t*lam_min*swing(0) <= dQ/dln(1/f) <= N_t*lam_max*swing(0)   otherwise,
# and tends to N_t*lam_min at low frequency f.
# lam = 1/(2 kappa): attenuation length of probability; N_t: traps per volume;
# swing: change of trap occupation in a cycle; u, v: electron and hole capture
# rate times the duration of the phase in which that carrier is present.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, trapezoid, cumulative_trapezoid, solve_ivp
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
KB_EV = const.k / const.e
GAMMA = np.euler_gamma


def swing(u, v):
    """Periodic occupation swing of a trap."""
    a, b = -np.expm1(-u), -np.expm1(-v)
    return a * b / (a + b - a * b)


def log_slope(func, t, h=0.01):
    """Derivative of func with respect to ln t."""
    return (func(t * np.exp(h)) - func(t * np.exp(-h))) / (2 * h)


# ---- Test: rate equations integrated over many cycles -------------------
for u, v in [(0.7, 1.9), (3.0, 0.5)]:
    occ = 0.0
    for _ in range(25):
        up = solve_ivp(lambda s, y: [u * (1 - y[0]), u * (1 - y[0])], (0, 1),
                       [occ, 0.0], rtol=1e-9, atol=1e-11).y[:, -1]
        down = solve_ivp(lambda s, y: [-v * y[0], v * y[0]], (0, 1),
                         [up[0], 0.0], rtol=1e-9, atol=1e-11).y[:, -1]
        occ = down[0]
    assert abs(up[1] - swing(u, v)) < 1e-6      # electrons captured
    assert abs(down[1] - swing(u, v)) < 1e-6    # holes captured


# ---- Test: width of a trap level in a barrier decays as exp(-2 kappa x) --
def resonance(depth, mass=0.2, barrier=0.1, step=0.5):
    """Complex level of a one-site well in a barrier joined to a lead (a.u.)."""
    hop = 1 / (2 * mass * step**2)
    n = int(round((depth + 60) / step))
    ham = np.diag(np.full(n, 2 * hop + barrier, dtype=complex))
    ham -= hop * (np.eye(n, k=1) + np.eye(n, k=-1))
    site = int(round(depth / step)) - 1
    ham[site, site] -= 1.414
    corner = ham[0, 0]
    level = 0.05 + 0j
    for _ in range(3):
        k_step = np.arccos(1 - level.real / (2 * hop))
        ham[0, 0] = corner - hop * np.exp(1j * k_step)
        values = np.linalg.eigvals(ham)
        level = values[np.argmin(abs(values - level))]
    return level


near, far = resonance(40.0), resonance(60.0)
kappa_width = np.log(near.imag / far.imag) / (2 * 20.0)
kappa_level = np.sqrt(2 * 0.2 * (0.1 - far.real))
assert abs(kappa_width / kappa_level - 1) < 0.01   # lattice and finite depth

# ---- Rough typical parameters of a Si / SiO2 / HfO2 stack ----------------
SI_GAP = 1.12                                      # eV
SIO2 = dict(gap=9.0, offset=3.1, mass=0.4, eps=3.9)
HFO2 = dict(gap=5.8, offset=1.5, mass=0.2, eps=20.0)
d_il, thick = 0.8, 8.0                             # nm
tau0 = 1e-12                                       # s, trap at silicon surface
n_trap = 2e18                                      # cm^-3
area = 1e-6                                        # cm^2
field = 0.05                                       # V/nm in HfO2
temp = 300.0                                       # K


def kappa_nm(mat, below_cb):
    """Two-band decay constant (1/nm) at an energy below_cb under the band."""
    prod = below_cb * (mat["gap"] - below_cb) / mat["gap"] / HARTREE
    return np.sqrt(2 * mat["mass"] * prod) / BOHR_NM


# ---- Test: two-band decay from the matrix with imaginary wave number -----
gap_au, m_ox = HFO2["gap"] / HARTREE, HFO2["mass"]
coupling = np.sqrt(gap_au / (2 * m_ox))


def two_band(k):
    return np.linalg.eigvals(np.array([[gap_au, coupling * k],
                                       [coupling * k, 0]], dtype=complex))


k_small = 1e-3
edge_mass = k_small**2 / (2 * (max(two_band(k_small).real) - gap_au))
assert abs(edge_mass / m_ox - 1) < 1e-3
for below in (HFO2["offset"], HFO2["offset"] + SI_GAP):
    levels = two_band(1j * kappa_nm(HFO2, below) * BOHR_NM)
    assert min(abs(levels - (gap_au - below / HARTREE))) < 1e-9

lam_n = 1 / (2 * kappa_nm(HFO2, HFO2["offset"]))
lam_p = 1 / (2 * kappa_nm(HFO2, HFO2["offset"] + SI_GAP))
lam_n_il = 1 / (2 * kappa_nm(SIO2, SIO2["offset"]))
lam_p_il = 1 / (2 * kappa_nm(SIO2, SIO2["offset"] + SI_GAP))

# ---- Tests: slope and intercept by quadrature over depth -----------------
x = np.linspace(0, 200, 40001)


def length(t, lam_a, lam_b, rate_a=1.0, rate_b=1.0, grid=x):
    return simpson(swing(rate_a * t * np.exp(-grid / lam_a),
                         rate_b * t * np.exp(-grid / lam_b)), x=grid)


for ra, rb in [(0.8, 2.1), (0.3, 0.3), (5.0, 1.2)]:
    s = log_slope(lambda t: length(t, 2.0, 2.0, ra, rb), 1.0)
    assert abs(s - 2.0 * swing(ra, rb)) < 1e-4
    film = np.linspace(0, 3.0, 4001)               # film of finite thickness
    s = log_slope(lambda t: length(t, 2.0, 2.0, ra, rb, film), 1.0)
    back = swing(ra * np.exp(-1.5), rb * np.exp(-1.5))
    assert abs(s - 2.0 * (swing(ra, rb) - back)) < 1e-4
f_tau = 1e-4                                       # equal rates and phases
assert abs(length(1 / (2 * f_tau), 2.0, 2.0)
           - 2.0 * np.log(np.exp(GAMMA) / (np.pi * f_tau))) < 1e-4
for t in (0.3, 3.0, 1e2, 1e5):                     # bounds, unequal lengths
    s = log_slope(lambda q: length(q, 2.0, 1.0), t)
    assert 1.0 * swing(t, t) < s < 2.0 * swing(t, t)
t_long = np.exp(30.0)                              # shorter length governs
assert abs(log_slope(lambda q: length(q, 2.0, 1.0), t_long) - 1.0) < 1e-4
assert abs(length(t_long, 2.0, 1.0) - (30.0 + GAMMA)) < 1e-4

# ---- The stack -----------------------------------------------------------
y = np.linspace(0, thick, 8001)                    # depth inside HfO2, nm
z = np.linspace(0, d_il, 801)                      # depth inside SiO2, nm


def exponent(below_si, sign, f_ox):
    """Tunnelling exponent to depth y; sign is the tilt of the bands."""
    f_il = f_ox * HFO2["eps"] / SIO2["eps"]
    il = trapezoid(2 * kappa_nm(SIO2, SIO2["offset"] + below_si
                                + sign * f_il * z), x=z)
    hf = 2 * kappa_nm(HFO2, HFO2["offset"] + below_si
                      + sign * (f_il * d_il + f_ox * y))
    return il + cumulative_trapezoid(hf, x=y, initial=0)


flat_n, flat_p = exponent(0.0, -1, 0.0), exponent(SI_GAP, 1, 0.0)
assert np.allclose(flat_p, d_il / lam_p_il + y / lam_p)
tilt_n, tilt_p = exponent(0.0, -1, field), exponent(SI_GAP, 1, field)


def depth_pumped(t, s_n, s_p):
    """Pumped charge per cycle divided by N_t, in nm."""
    return simpson(swing(t / tau0 * np.exp(-s_n), t / tau0 * np.exp(-s_p)), x=y)


def stack_slope(freq, s_n=flat_n, s_p=flat_p):
    return log_slope(lambda t: depth_pumped(t, s_n, s_p), 0.5 / freq)


for freq in (1e2, 1e3, 1e4, 1e5, 1e6, 1e7):
    first = swing(0.5 / freq / tau0 * np.exp(-flat_n[0]),
                  0.5 / freq / tau0 * np.exp(-flat_p[0]))
    assert lam_p * first < stack_slope(freq) < lam_n * first

print("INPUTS (rough typical values)")
print(f"Si gap {SI_GAP} eV; temperature {temp:.0f} K")
for name, mat in (("SiO2", SIO2), ("HfO2", HFO2)):
    print(f"{name}: gap {mat['gap']} eV, offset {mat['offset']} eV, "
          f"mass {mat['mass']} m_e, eps {mat['eps']}")
print(f"SiO2 thickness {d_il} nm; HfO2 thickness {thick} nm")
print(f"contact time {tau0:.0e} s; N_t {n_trap:.1e} cm^-3; area {area:.0e} cm2")
print("ATTENUATION LENGTHS")
print(f"HfO2: electrons {lam_n:.4f} nm, holes {lam_p:.4f} nm")
print(f"SiO2: electrons {lam_n_il:.4f} nm, holes {lam_p_il:.4f} nm")
print(f"first HfO2 traps: electron time {tau0*np.exp(flat_n[0]):.2e} s")
print(f"first HfO2 traps: hole time {tau0*np.exp(flat_p[0]):.2e} s")
print("PUMPED CHARGE (equal half-periods)")
print("f Hz | depth nm | hole-limit depth nm | cm^-2 | slope/N_t nm | I nA")
depths = {}
for freq in (1e6, 1e5, 1e4, 1e3):
    dep = depth_pumped(0.5 / freq, flat_n, flat_p)
    depths[freq] = dep
    limit = lam_p * (np.log(0.5 / freq / tau0) - flat_p[0] + GAMMA)
    sheet = n_trap * dep * 1e-7
    amp = const.e * area * freq * sheet * 1e9
    print(f"{freq:.0e} | {dep:.3f} | {limit:.3f} | {sheet:.3e} | "
          f"{stack_slope(freq):.4f} | {amp:.3f}")
mean_slope = (depths[1e3] - depths[1e6]) / np.log(1e3)
sheet_slope = n_trap * mean_slope * 1e-7
print(f"mean slope {sheet_slope:.3e} cm^-2 per e-fold")
print(f"mean slope {sheet_slope*np.log(10):.3e} cm^-2 per decade")
print(f"same per decade {sheet_slope*np.log(10)*const.e*1e6:.5f} uC/cm2")
print(f"N_t from electron length {sheet_slope/(lam_n*1e-7):.3e} cm^-3")
print(f"N_t from hole length {sheet_slope/(lam_p*1e-7):.3e} cm^-3")
assert sheet_slope / (lam_n * 1e-7) < n_trap < sheet_slope / (lam_p * 1e-7)

# ---- Effects left out of the model ---------------------------------------
print("NEGLECTED EFFECTS")
f_il = field * HFO2["eps"] / SIO2["eps"]
print(f"field: HfO2 {field*10:.2f} MV/cm, SiO2 {f_il*10:.2f} MV/cm")
for freq in (1e6, 1e3):
    ratio = stack_slope(freq, tilt_n, tilt_p) / stack_slope(freq)
    print(f"barrier tilt: slope ratio {ratio:.3f} at {freq:.0e} Hz")

# Lattice barrier from two crossing parabolas; midgap trap moved by the field.
relax = 2.0                                        # eV, rough
drop = SI_GAP / 2 + f_il * d_il + field * y        # eV released per transfer
lattice = (relax - drop)**2 / (4 * relax)
for i in (0, 2500):
    q = brentq(lambda c: relax * c**2 - relax * (c - 1)**2 + drop[i], -3, 3)
    assert abs(relax * q**2 - lattice[i]) < 1e-9
print(f"lattice relaxation energy {relax} eV")
print(f"lattice barrier {lattice[0]:.3f} eV at 0 nm, {lattice[2000]:.3f} eV "
      f"at {y[2000]:.0f} nm")
for kelvin in (300.0, 398.0):
    act = lattice / (KB_EV * kelvin)
    for freq in (1e6, 1e3):
        ratio = stack_slope(freq, tilt_n + act, tilt_p + act) / stack_slope(freq)
        print(f"tilt + lattice barrier, {kelvin:.0f} K, {freq:.0e} Hz: "
              f"slope ratio {ratio:.3f}")

# Lateral thermal motion of holes adds to the decay constant.
kt_au, hole_mass = KB_EV * temp / HARTREE, 0.5
k_par = np.linspace(0, 8 * np.sqrt(2 * hole_mass * kt_au), 4001)
weight = k_par * np.exp(-k_par**2 / (2 * hole_mass * kt_au))
kap = kappa_nm(HFO2, HFO2["offset"] + SI_GAP) * BOHR_NM


def lateral(nm):
    extra = 2 * nm / BOHR_NM * (np.sqrt(kap**2 + k_par**2) - kap)
    return np.log(simpson(weight * np.exp(-extra), x=k_par)
                  / simpson(weight, x=k_par))


change = (lateral(1.0) - lateral(2.0)) * lam_p
print(f"lateral motion (mass {hole_mass} m_e): 1/lambda up {100*change:.2f} %")

cross = brentq(lambda s: d_il / lam_p_il + s / lam_p - (thick - s) / lam_n,
               0, thick)
print(f"gate exchange is faster beyond {cross:.2f} nm")
sheet = n_trap * depths[1e3] * 1e-7
own = const.e * sheet * 1e4 / (const.epsilon_0 * HFO2["eps"]) * 1e-8
print(f"field of trapped charge at 1 kHz: at most {own:.3f} MV/cm")
inside = 0.3
print(f"back-transfer ratio, level {inside} eV from Fermi level: "
      f"{np.exp(-inside/(KB_EV*temp)):.1e}")
leak = 1e-6                                        # A/cm^2, rough
print(f"leakage {leak:.0e} A/cm2 at 1 kHz: {leak/1e3*1e6:.4f} uC/cm2 per cycle")
print(f"pumped charge at 1 kHz: {sheet*const.e*1e6:.4f} uC/cm2 per cycle")

# Interface traps lose kT of energy window per e-fold of each edge time.
kt = KB_EV * temp
energy = np.linspace(0, 0.56, 4001)
edge = log_slope(lambda t: simpson(np.exp(-1e12 * t * np.exp(-energy / kt)),
                                   x=energy), 1e-7)
assert abs(edge / kt + 1) < 2e-3                   # window is finite
d_it = 1e11                                        # cm^-2 eV^-1, rough
print(f"interface traps D_it {d_it:.0e} cm^-2 eV^-1, edges scaled with period:")
print(f"  false slope {2*edge*d_it:.2e} cm^-2 per e-fold "
      f"({100*2*edge*d_it/sheet_slope:.1f} % of border slope)")
print("OK")
```

It prints:

```
INPUTS (rough typical values)
Si gap 1.12 eV; temperature 300 K
SiO2: gap 9.0 eV, offset 3.1 eV, mass 0.4 m_e, eps 3.9
HfO2: gap 5.8 eV, offset 1.5 eV, mass 0.2 m_e, eps 20.0
SiO2 thickness 0.8 nm; HfO2 thickness 8.0 nm
contact time 1e-12 s; N_t 2.0e+18 cm^-3; area 1e-06 cm2
ATTENUATION LENGTHS
HfO2: electrons 0.2069 nm, holes 0.1821 nm
SiO2: electrons 0.1082 nm, holes 0.1031 nm
first HfO2 traps: electron time 1.62e-09 s
first HfO2 traps: hole time 2.35e-09 s
PUMPED CHARGE (equal half-periods)
f Hz | depth nm | hole-limit depth nm | cm^-2 | slope/N_t nm | I nA
1e+06 | 1.063 | 1.081 | 2.126e+11 | 0.1858 | 34.057
1e+05 | 1.489 | 1.501 | 2.978e+11 | 0.1845 | 4.772
1e+04 | 1.913 | 1.920 | 3.826e+11 | 0.1836 | 0.613
1e+03 | 2.335 | 2.339 | 4.670e+11 | 0.1830 | 0.075
mean slope 3.684e+10 cm^-2 per e-fold
mean slope 8.482e+10 cm^-2 per decade
same per decade 0.01359 uC/cm2
N_t from electron length 1.780e+18 cm^-3
N_t from hole length 2.023e+18 cm^-3
NEGLECTED EFFECTS
field: HfO2 0.50 MV/cm, SiO2 2.56 MV/cm
barrier tilt: slope ratio 0.992 at 1e+06 Hz
barrier tilt: slope ratio 0.992 at 1e+03 Hz
lattice relaxation energy 2.0 eV
lattice barrier 0.191 eV at 0 nm, 0.161 eV at 2 nm
tilt + lattice barrier, 300 K, 1e+06 Hz: slope ratio 0.094
tilt + lattice barrier, 300 K, 1e+03 Hz: slope ratio 1.124
tilt + lattice barrier, 398 K, 1e+06 Hz: slope ratio 0.517
tilt + lattice barrier, 398 K, 1e+03 Hz: slope ratio 1.083
lateral motion (mass 0.5 m_e): 1/lambda up 1.88 %
gate exchange is faster beyond 2.99 nm
field of trapped charge at 1 kHz: at most 0.042 MV/cm
back-transfer ratio, level 0.3 eV from Fermi level: 9.1e-06
leakage 1e-06 A/cm2 at 1 kHz: 0.0010 uC/cm2 per cycle
pumped charge at 1 kHz: 0.0748 uC/cm2 per cycle
interface traps D_it 1e+11 cm^-2 eV^-1, edges scaled with period:
  false slope -5.17e+09 cm^-2 per e-fold (-14.0 % of border slope)
OK
```
